# Pyroelectric divergence of a two-dimensional Ising order-disorder ferroelectric

## Problem

A ferroelectric layer is a square array of cells with spacing $a$ and thickness $d$. Each cell holds one ion in a symmetric double well and has a perpendicular dipole $+\mu$ or $-\mu$. Only nearest neighbours interact. The lattice is clamped, and $\mu$ and the pair energies do not depend on temperature.

1. Map the layer onto the Ising model and express its polarization $P$ through the Ising magnetization $M$.
2. Derive $M(T)$ for an infinite layer in the limit of vanishing field, $E\to0^+$.
3. Find the pyroelectric coefficient $p=dP/dT$, and its exponent and amplitude as $T$ rises to the transition temperature $T_c$.
4. Do the same in mean-field theory. Does $p$ diverge there too?
5. Evaluate $p$ for $T_c=310$ K, $a=0.6$ nm, $d=0.7$ nm and saturated polarization $P_0=4\ \mu\mathrm{C/cm^2}$. Judge what the model neglects.

## Solution

### 1. The mapping

Write the dipole of cell $i$ as $\mu s_i$ with $s_i=\pm1$. At zero field, reversing both dipoles leaves the pair energy $W(s,s')$ unchanged, so terms linear in $s$ or $s'$ are absent. What remains is $W=\text{const}-Jss'$, with $2J=W(+,-)-W(+,+)$. Taking $J>0$,

$$H=-J\sum_{\langle ij\rangle}s_is_j-\mu E\sum_i s_i,\qquad P=P_0M,\quad P_0=\frac{\mu}{a^2d},\quad M=\langle s_i\rangle .$$

Tunnelling, motion within a well and dipolar forces beyond nearest neighbours have been dropped. They are sized in part 5.

### 2. The magnetization

**Transfer matrix.** Let $K=J/kT$, and let $X_j,Y_j,Z_j$ be Pauli matrices on a periodic row of $L$ sites. Adding a row multiplies the partition function by $V=V_1^{1/2}V_2V_1^{1/2}$, where

$$V_1=e^{K\sum_j Z_jZ_{j+1}},\qquad V_2=\prod_j(e^K+e^{-K}X_j)\propto e^{K^*\sum_jX_j},\qquad \tanh K^*=e^{-2K}.$$

With $C=\cosh2K$ and $S=\sinh2K$, the last relation gives $\sinh2K^*=1/S$ and $\cosh2K^*=C/S$. All entries of $V$ are positive, so its leading eigenvector $|\Lambda\rangle$ is unique and has $Q=\prod_jX_j=+1$. Correlations within a row are expectation values in $|\Lambda\rangle$.

**Fermions.** Define

$$a_j=\Big(\prod_{l<j}X_l\Big)Z_j,\qquad b_j=\Big(\prod_{l<j}X_l\Big)Y_j .$$

These operators square to one and anticommute with each other. Also $X_j=ia_jb_j$ and $Z_jZ_{j+1}=ib_ja_{j+1}$. For $Q=+1$ the closing bond requires $a_{L+1}=-a_1$, hence $e^{iqL}=-1$. With $a_q=\sum_je^{-iqj}a_j$, and $b_q$ likewise, the commutators are

$$\Big[\sum X_j,a_q\Big]=-2ib_q,\qquad \Big[\sum X_j,b_q\Big]=2ia_q,$$
$$\Big[\sum Z_jZ_{j+1},a_q\Big]=2ie^{-iq}b_q,\qquad \Big[\sum Z_jZ_{j+1},b_q\Big]=-2ie^{iq}a_q .$$

On the coefficients $(\alpha,\beta)$ of $\alpha a_q+\beta b_q$, conjugation $x\to VxV^{-1}$ therefore acts as $e^{KR_1}e^{2K^*R_2}e^{KR_1}$, where

$$R(\varphi)=\begin{pmatrix}0&i\varphi\\-i\varphi^*&0\end{pmatrix},\qquad R_1=R(-e^{iq}),\quad R_2=R(1).$$

Since $R_1^2=R_2^2=1$ and $R_1R_2+R_2R_1=-2\cos q$, we have $R_1R_2R_1=-2\cos q\,R_1-R_2$, and

$$e^{KR_1}R_2e^{KR_1}=R_2-S\cos q-(C-1)\cos q\,R_1 .$$

The full product is $\cosh2K^*(C+SR_1)+\sinh2K^*\,e^{KR_1}R_2e^{KR_1}$. Its determinant is one, so it has the form $\cosh\varepsilon+\sinh\varepsilon\,R(\varphi)$ with $|\varphi|=1$. Comparing terms,

$$\cosh\varepsilon=\frac{C^2}{S}-\cos q,\qquad \varphi\sinh\varepsilon=\frac1S-e^{iq}\Big[C-\frac{(C-1)\cos q}{S}\Big].$$

Multiply the second equation by $-Se^{-iq}$:

$$-Se^{-iq}\varphi\sinh\varepsilon=CS-\tfrac{C-1}{2}e^{iq}-\tfrac{C+1}{2}e^{-iq}=\tfrac12Se^{2K}F,$$
$$F=(1-\alpha_1e^{iq})(1-\alpha_2e^{-iq}),\qquad \alpha_1=e^{-2K}\tanh K,\quad \alpha_2=e^{-2K}\coth K .$$

The factorization uses $\tanh K=(C-1)/S$, $\coth K=(C+1)/S$ and $1+\alpha_1\alpha_2=1+e^{-4K}=2e^{-2K}C$. Taking $\varepsilon>0$ gives $\varphi=-e^{iq}F/|F|$.

**The leading eigenvector.** The combination $x_q=i\varphi a_q+b_q$ obeys $Vx_qV^{-1}=e^{\varepsilon}x_q$, where $V$ here means the antiperiodic fermion form used on the whole space. All its $\varepsilon$ are positive because $q=0$ is not allowed, so its leading eigenvector is unique and keeps its parity $Q$ as $K$ varies. At small $K$ every $X_j=+1$, so $Q=+1$. In that sector the fermion form equals the true matrix, and the eigenvector is $|\Lambda\rangle$. If $x_q|\Lambda\rangle$ were nonzero, it would have a larger eigenvalue. Hence $x_q|\Lambda\rangle=0$.

The vector $|\Lambda\rangle$ can be chosen real. For $j\ne l$, both $a_ja_l$ and $b_jb_l$ are real and anti-Hermitian, so their expectation values vanish, and $\langle a_q^\dagger a_q\rangle=L$. Then $\langle a_q^\dagger x_q\rangle=0$ gives $\langle a_q^\dagger b_q\rangle=-i\varphi L$. Transforming back,

$$\langle ib_la_{m+1}\rangle=g_{l-m},\qquad g_n=\frac1L\sum_qe^{iqn}\frac{F}{|F|}\to\int_{-\pi}^{\pi}\frac{dq}{2\pi}e^{iqn}\frac{F}{|F|}.$$

**Long-range order.** Two spins $N$ sites apart give $Z_1Z_{N+1}=\prod_{l=1}^N(ib_la_{l+1})$. Linear fermion operators annihilate $|\Lambda\rangle$, so Wick's theorem holds. The $aa$ and $bb$ contractions vanish, which leaves $\langle s_0s_N\rangle=\det[g_{l-m}]_{l,m=1}^{N}$.

Suppose $\alpha_2<1$. Then $\ln(F/|F|)=\sum_nc_ne^{inq}$ is smooth, with

$$c_0=0,\qquad c_n=-c_{-n}=\frac{\alpha_2^n-\alpha_1^n}{2n}\quad(n>0).$$

Szegő's strong limit theorem states that the determinant tends to $\exp(Nc_0+\sum_{n>0}nc_nc_{-n})$. Its limit is $M^2$, because distant spins become independent in the phase selected by $E\to0^+$. Using $\sum_n x^n/n=-\ln(1-x)$,

$$M^2=\exp\Big[-\sum_{n>0}\frac{(\alpha_2^n-\alpha_1^n)^2}{4n}\Big]
\;\Rightarrow\; M^8=\frac{(1-\alpha_1^2)(1-\alpha_2^2)}{(1-\alpha_1\alpha_2)^2}.$$

Here $\alpha_1\alpha_2=e^{-4K}$ and $\tanh^2K+\coth^2K=2(C^2+1)/S^2=2+4/S^2$. The numerator is thus $(1-e^{-4K})^2-4e^{-4K}/S^2$, while the denominator is $(1-e^{-4K})^2=4e^{-4K}S^2$. Therefore

$$M=\left[1-\sinh^{-4}(2J/kT)\right]^{1/8},\qquad T<T_c .$$

The condition $\alpha_2<1$ means $\tanh K>e^{-2K}=\tanh K^*$, or $K>K^*$. Because $\sinh2K\sinh2K^*=1$, this is $\sinh2K>1$. The transition lies at $K_c=\tfrac12\ln(1+\sqrt2)=0.44069$. By Griffiths' inequality $M$ cannot increase when $K$ decreases. Since $M\to0$ as $K\to K_c^+$, it vanishes at and above $T_c$.

A finite strip has no magnetization at zero field. Its order parameter is the matrix element of $Z_1$ between the leading eigenvectors with $Q=+1$ and $Q=-1$, which below $T_c$ tends to $M$ as the strip widens. Direct diagonalization of a strip 12 sites around gives $0.980539$ for it at $0.7T_c$, equal to the formula in all printed digits. At $0.8T_c$ it gives $0.954418$ against $0.954410$.

### 3. The pyroelectric coefficient

Differentiate $M^8=1-S^{-4}$ using $dK/dT=-K/T$. This gives $8M^7\,dM/dT=8CS^{-5}(-K/T)$, so

$$p=-P_0\frac KT\,\frac{\cosh2K}{\sinh^52K}\,M^{-7}\quad(T<T_c),\qquad p=0\quad(T>T_c).$$

The minus sign means that heating reduces $P$. Near the transition let $t=(T_c-T)/T_c$ and $\delta=K-K_c=K_c(t+t^2+\dots)$. Since $\sinh2K_c=1$ and $\cosh2K_c=\sqrt2$,

$$S=1+2\sqrt2\,\delta+2\delta^2+\dots,\qquad \ln S=2\sqrt2\,\delta-2\delta^2+\dots$$
$$M^8=1-e^{-4\ln S}=4\ln S-8\ln^2S+\dots=8\sqrt2\,\delta\Big(1-\frac{9\delta}{\sqrt2}+\dots\Big).$$

Insert $\delta$ and take the eighth root:

$$M=Bt^{1/8}\Big[1+\tfrac18\Big(1-\tfrac{9K_c}{\sqrt2}\Big)t+\dots\Big],\quad B=\left[4\sqrt2\ln(1+\sqrt2)\right]^{1/8}=1.2224 .$$

Because $d/dT=-(1/T_c)\,d/dt$,

$$\boxed{p=-\frac B8\frac{P_0}{T_c}\,t^{-7/8}\,[1-2.03\,t+\dots]},\qquad \frac B8=0.1528 .$$

The correction coefficient is $\tfrac98(1-9K_c/\sqrt2)$. The divergence is integrable: a finite temperature step changes $P$ by a finite amount.

The exponent can also be checked without the formula for $M$. For $q=0$, $\cosh\varepsilon-1=(S-1)^2/S$, so $\varepsilon(0)\simeq4K_ct$. Below $T_c$ the slowest decay of spin correlations comes from two modes, with correlation length $\xi=a/[2\varepsilon(0)]\simeq a/(8K_ct)$. Thus $\xi\propto t^{-\nu}$ with $\nu=1$. If $M\propto t^\beta$, finite-size scaling makes the strip's order parameter at $T_c$ fall as width$^{-\beta/\nu}$. Widths 10 and 12 give an exponent of $-0.1241$, within 1% of $-1/8$. Differentiating $t^{1/8}$ gives $-7/8$.

### 4. Mean field

Replace the four neighbours of a cell by their average $m$. Then $m=\tanh(4Jm/kT)=\tanh(mT_c/T)$, where the mean-field transition is at $kT_c=4J$. For small $m$,

$$m=\frac{mT_c}{T}-\frac13\Big(\frac{mT_c}{T}\Big)^3+\dots\;\Rightarrow\; m^2\simeq3t,\qquad
p_{\rm MF}\simeq-\frac{\sqrt3}{2}\frac{P_0}{T_c}\,t^{-1/2}.$$

So mean-field $p$ diverges as well, but with exponent $-1/2$. Away from $T_c$, differentiate the self-consistency equation. With $g=(1-m^2)T_c/T$,

$$\frac{dm}{dT}=g\frac{dm}{dT}-\frac{mg}{T}\;\Rightarrow\; p_{\rm MF}=-\frac{P_0m}{T}\frac{g}{1-g}.$$

For a given $J$ the two theories disagree on $T_c$. If the Ising layer orders at 310 K, mean field puts the transition at 546 K. The comparison below holds $T_c$ and $P_0$ fixed and lets each theory have its own $J$. Equating the leading laws gives $t^{3/8}=0.1528/0.8660$, or $t=0.0098$. The Ising divergence is the stronger one closer to $T_c$ than this, and the weaker one farther away.

### 5. Numbers and limits

The dipole is $\mu=P_0a^2d=(0.04\ \mathrm{C/m^2})(0.252\times10^{-27}\ \mathrm{m^3})=1.008\times10^{-29}$ C m. The coupling is $J=K_ckT_c=0.4407\times26.71=11.77$ meV. The scale of $p$ is $P_0/T_c=4\times10^4/310=129\ \mu\mathrm{C/(m^2K)}$. Magnitudes of $p$, in $\mu\mathrm{C/(m^2K)}$, are:

| $T_c-T$ (K) | Ising | leading law | mean field |
|---|---|---|---|
| 30 | 122 | 152 | 316 |
| 10 | 372 | 398 | 598 |
| 3 | 1119 | 1141 | 1123 |
| 1 | 2964 | 2984 | 1960 |

At 10 K below $T_c$, $t=0.0323$. The correction factor $1-2.03t=0.935$ turns 398 into 372, which is $37.2\ \mathrm{nC/(cm^2K)}$. The full curves cross 2.97 K below $T_c$, near the 3.0 K given by the leading laws. The local slope $d\ln|p|/d\ln t$ is $-0.945$ at 10 K and $-0.882$ at 1 K, so a power law fitted over tens of kelvin would overstate the exponent's magnitude.

**Dipolar forces.** Side-by-side perpendicular dipoles favour antiparallel order, with pair energy $\mu^2/(4\pi\varepsilon_0\varepsilon_br^3)$ for parallel ones. The nearest-neighbour part belongs to $J$. For a background permittivity $\varepsilon_b=5$, the rest, summed over all partners of one dipole, is 26.6 meV without electrodes if that background fills all space, 56% of the corresponding nearest-neighbour sum $4J=47.1$ meV. For a free-standing slab of thickness $d$ in vacuum it is about 15 meV, or 32%. The short-range model is then unjustified. For point dipoles midway between ideal metal plates 1 nm apart, image dipoles reduce the sum to 2.2 meV, or 4.7% of $4J$. The example thus assumes electrodes that are both close and ideal. In a real metal the screening charge lies a length $\lambda$ inside the surface. For a gap $g$ between shorted plates, this leaves a depolarizing field $2\lambda P_0d/[\varepsilon_0g(g+2\lambda\varepsilon_b)]$ at full polarization. With $\lambda=0.05$ nm it is 0.21 V/nm, or 13 meV per dipole. About 4 meV of this is a dipole's interaction with its own images, which is the same for both orientations, and about 5.6 meV changes the nearest-neighbour pairs and so belongs to $J$. The sum beyond nearest neighbours rises from 2.2 to 5.7 meV, or 12% of $4J$, so the short-range model is a rougher approximation in that case.

**Finite regions and bias.** In a region 100 nm across, $\xi$ reaches the region's size at $t=0.6/(8\times0.4407\times100)=0.0017$, which is 0.53 K below $T_c$. The divergence is already strongly rounded there, because rounding sets in while $\xi$ is still a fraction of the region's size, a few times farther from $T_c$. A bias field matters more. At 0.1 MV/cm, or 10 mV across the 1 nm gap, strips 14 sites around give $|p|=177\ \mu\mathrm{C/(m^2K)}$ at $T_c$, where the zero-field value diverges. At 300 K they give 135 instead of 372. Going from 12 to 14 sites shifts these values by about 2% and 1%, and they are not yet converged to the last digit: for the infinite layer they are about 174.5 and 134.

**Smaller terms.** Take a barrier of 0.2 eV, a quartic double well with minima at $\pm\mu/e=\pm0.063$ nm, and the mass of copper. The WKB tunnelling factor, taken at the energy of the well bottom, is then $e^{-65}$. Zero-point energy raises it somewhat but leaves it negligible. The Boltzmann factor of the barrier top is $6\times10^{-4}$ at $T_c$. In the harmonic approximation, thermal motion within a well has an rms of 13% of the distance from the centre to the minimum. Its effect on $\mu$ and $J$ is left out of the table. To estimate it, take $J\propto\mu^2$ and a classical average over one well, keep $T_c$ at 310 K, and match $\mu$ to the table's value at 300 K. The effect at 300 K is then only of the order of 1% of $p$. It is this small because a $J$ that falls on heating, yet has the required value at $T_c$, is larger at 300 K. The layer is then effectively farther from the transition, which nearly offsets the faster change of $J/kT$. A volume expansion of $5\times10^{-5}$ per kelvin dilutes the dipoles and adds $-1.6\ \mu\mathrm{C/(m^2K)}$ at 300 K. The change of $J$ with strain is also left out. For a $J$ inversely proportional to volume, again with $T_c$ kept at 310 K, the same offset leaves only about $-0.1\ \mu\mathrm{C/(m^2K)}$ at 300 K.

**The real case.** The inputs are rough values in the regime of one layer of CuInP$_2$S$_6$, in which copper ions hop between two off-centre sites. The real copper sites form a triangular lattice, and the bulk transition is first order, so a bulk crystal need not show this power law. The table describes the model and does not predict the compound's response. In a device the assumption of zero field is easily broken: unequal electrodes can supply a 10 mV offset, which in this model lowers $|p|$ at 300 K by a factor of about 2.8. The remaining figures are in the numerical output.

## Computed results

```
critical coupling J/(k Tc): 0.44069
far correlation, T=0.8 Tc: 0.910899
M squared from formula, T=0.8 Tc: 0.910899
M at 0.7 Tc, strip of 12 / formula: 0.980539 / 0.980539
M at 0.8 Tc, strip of 12 / formula: 0.954418 / 0.954410
dM/d(T/Tc) at 0.7 Tc, strip / formula: -0.17649 / -0.17647
width exponent at Tc (widths 10, 12): -0.12413
amplitude B: 1.22241;  B/8: 0.15280
first correction coefficient of t in p: -2.0301
local exponent of p at t=1e-6, exact / mean field: -0.87500 / -0.50000
inputs: Tc 310 K, P0 4.0 uC/cm2, a 0.6 nm, d 0.7 nm
dipole moment mu: 1.008e-29 C m;  mu/e: 0.0629 nm
coupling J: 11.77 meV;  4J: 47.09 meV;  k Tc: 26.71 meV
mean-field Tc for this J: 546.5 K
scale P0/Tc: 129.03 uC/(m2 K)
Tc-T=30 K: P 3.572 uC/cm2, p -122.1 uC/(m2 K)
   leading law -152.2, mean field -316.3 uC/(m2 K)
   local exponent exact -1.1211, mean field -0.6395
Tc-T=10 K: P 3.160 uC/cm2, p -371.8 uC/(m2 K)
   leading law -397.9, mean field -597.9 uC/(m2 K)
   local exponent exact -0.9454, mean field -0.5410
Tc-T=3 K: P 2.732 uC/cm2, p -1118.6 uC/(m2 K)
   leading law -1141.0, mean field -1122.7 uC/(m2 K)
   local exponent exact -0.8951, mean field -0.5118
Tc-T=1 K: P 2.385 uC/cm2, p -2964.2 uC/(m2 K)
   leading law -2983.8, mean field -1959.9 uC/(m2 K)
   local exponent exact -0.8816, mean field -0.5039
exact and mean-field p equal at Tc-T: 2.97 K
plate gap 1.0 nm, background permittivity 5.0
dipolar tail beyond neighbours, no plates: 26.56 meV
dipolar tail beyond neighbours, with plates: 2.20 meV
tail over 4J, no plates / plates: 0.564 / 0.047
rounding by 100 nm regions, Tc-T: 0.53 K
bias 0.1 MV/cm (10 mV over gap), mu E: 0.629 meV
biased P at Tc: 3.288 uC/cm2
biased p at Tc: -176.7 uC/(m2 K); shift width 12 to 14: 3.66
biased p at 300 K: -135.1 uC/(m2 K); shift 12 to 14: 1.79
barrier 0.2 eV: WKB tunnelling exponent 65.4
barrier-top Boltzmann factor at Tc: 5.6e-04
rms in-well motion over well distance: 0.129
expansion 5e-05 1/K: geometric part of p at 300 K: -1.58 uC/(m2 K)
```
